# Trench oxide shape for a constant vertical gradient in a depleted mesa

An n-type semiconductor mesa of width $2a$ stands between two trenches. Each trench holds a metal field plate, tied to the source at 0 V and separated from the mesa wall by oxide. The drain is at the bottom of the mesa. Let $x$ be the distance from the mesa's centre plane, called the axis below, and let $y$ increase from source to drain. The structure is mirror-symmetric in $x$ and does not vary along the third direction.

The donor density $N$ is uniform. In the blocking state the mesa is taken as fully depleted, so its charge density is $+qN$, with $q>0$ the elementary charge. The mesa has permittivity $\varepsilon_s$ in the lateral direction and $\varepsilon_v$ in the vertical direction; the oxide has permittivity $\varepsilon_{ox}$ and no charge. The wall carries no sheet charge until part (c).

The potential $\phi$ rises towards the drain. Its vertical gradient is $F=\partial\phi/\partial y>0$, so the vertical electric field is $-F$. The aim is to shape the oxide so that $F$ does not depend on position in the mesa. The regions next to the source and drain contacts are set aside until part (d).

**(a) Suppose the potential on the axis is $\phi(0,y)=\phi_0+Fy$. Find the potential in the whole mesa, and show that there is no other solution.**

In the depleted mesa, Poisson's equation is

$$\varepsilon_s\frac{\partial^2\phi}{\partial x^2}+\varepsilon_v\frac{\partial^2\phi}{\partial y^2}=-qN .$$

Mirror symmetry gives $\partial\phi/\partial x=0$ at $x=0$. Try a potential whose vertical gradient is $F$ everywhere, $\phi=\phi_0+Fy+g(x)$. The second $y$-derivative vanishes, which leaves $\varepsilon_s g''=-qN$. With $g(0)=0$ and $g'(0)=0$, two integrations give

$$\phi(x,y)=\phi_0+Fy-\frac{qN}{2\varepsilon_s}x^2 .$$

To show uniqueness, let $d$ be the difference between two solutions with the same axis potential. It obeys $\varepsilon_s d_{xx}+\varepsilon_v d_{yy}=0$, with $d=0$ and $d_x=0$ all along the axis. Differentiating these two conditions along the axis shows that every $y$-derivative of $d$ and of $d_x$ is zero there. The equation then gives $d_{xx}=-(\varepsilon_v/\varepsilon_s)d_{yy}=0$ on the axis, and differentiating it repeatedly with respect to $x$ removes all higher derivatives. Solutions of this elliptic equation are analytic, so $d$ vanishes throughout the mesa.

A constant gradient on the axis therefore forces a constant gradient across the full width. The vertical permittivity has dropped out because the vertical field has no divergence.

**(b) Find the potential in the oxide, and from it the shape of the plate.**

Consider the wall $x=a$. Its potential is

$$\phi_w(y)=\phi_0+Fy-\frac{qNa^2}{2\varepsilon_s}.$$

The displacement leaving the mesa, directed towards the plate, is

$$D_x=-\varepsilon_s\left.\frac{\partial\phi}{\partial x}\right|_{x=a}=qNa .$$

This is the charge of half the mesa per unit wall area. All of it leaves sideways, because equal vertical fluxes enter and leave any slice.

Potential and normal displacement are continuous at the wall, so on the oxide side $-\varepsilon_{ox}\,\partial\phi/\partial x=qNa$. A potential that meets both conditions is

$$\phi_{ox}(x,y)=\phi_w(y)-\frac{qNa}{\varepsilon_{ox}}(x-a).$$

It is linear in $x$ and in $y$, so both its second derivatives vanish and it satisfies Laplace's equation.

This solution is also unique. Take the difference of two candidates in the oxide and extend it by zero across the wall. Its value and its normal derivative are zero at the wall, so the extended function obeys Laplace's equation on both sides and through the wall. It is analytic and vanishes on one side, hence it vanishes on the other.

The plate is at 0 V and must lie on the line $\phi_{ox}=0$. Write its position as $x=a+t(y)$, where $t$ is the oxide thickness measured horizontally. Then

$$t(y)=\frac{\varepsilon_{ox}}{qNa}\left(\phi_0-\frac{qNa^2}{2\varepsilon_s}+Fy\right)=t_0+sy,\qquad s=\frac{\varepsilon_{ox}F}{qNa}.$$

The thickness increases linearly towards the drain. Setting $y=0$ and solving for the axis offset gives

$$\phi_0=\frac{qNa^2}{2\varepsilon_s}+\frac{qNa\,t_0}{\varepsilon_{ox}} .$$

The first term is the potential drop from axis to wall, and the second is the drop across the oxide at the top. Since $t_0$ cannot be negative, $\phi_0$ cannot be smaller than the first term.

**(c) How does this compare with treating each slice of oxide as a parallel-plate capacitor? What are the field magnitudes, and what does a sheet charge on the wall change?**

The capacitor argument takes a wall charge $qNa$ and a wall potential $\phi_w$, and sets $\phi_w=qNa\,t/\varepsilon_{ox}$. It gives the same $t(y)$. One would expect it to need a gentle taper, since it ignores the vertical field in the oxide. Part (b) shows that no such restriction applies here: the vertical field is present, but it is uniform and adds nothing to Laplace's equation. Away from the ends, the result holds for any slope, provided that $t$ is the horizontal thickness.

The lateral oxide field is $E_{ox,x}=qNa/\varepsilon_{ox}$, so the slope can be read as a ratio of fields, $s=F/E_{ox,x}$. The total oxide field is uniform:

$$|E_{ox}|=\sqrt{E_{ox,x}^2+F^2}=E_{ox,x}\sqrt{1+s^2}.$$

The thickness perpendicular to the plate is $t_\perp=t/\sqrt{1+s^2}$. The product $|E_{ox}|\,t_\perp=E_{ox,x}\,t=\phi_w$ recovers the full wall potential, as it must.

In the mesa it is the vertical component that is constant, not the magnitude. The lateral field is $qNx/\varepsilon_s$, so

$$|E|=\sqrt{F^2+(qNx/\varepsilon_s)^2},$$

which is largest at the wall.

Two limits show the trade-off. At fixed $F$, a small charge $qNa$ puts little field across the oxide, so a thick oxide is needed to drop the wall potential and the slope is large. A large charge gives a steep plate and a thin oxide, but a high oxide field.

Now let the wall carry a uniform sheet charge $Q$. The mesa potential of part (a) is unchanged, but the displacement entering the oxide becomes $qNa+Q$. Repeating part (b) with this value gives

$$s=\frac{\varepsilon_{ox}F}{qNa+Q},\qquad \phi_0=\frac{qNa^2}{2\varepsilon_s}+\frac{(qNa+Q)t_0}{\varepsilon_{ox}},$$

for $qNa+Q>0$. A positive wall charge calls for a smaller slope at the same $F$.

**(d) The source contact holds the axis at 0 V at $y=0$, not at $\phi_0$. Find an approximate equation for the axis potential that includes such end effects, and use it to see what a uniform oxide would do.**

Let $\psi(y)$ be the axis potential, and take a parabolic lateral profile, $\phi\approx\psi-\tfrac12\kappa x^2$, with $\kappa$ depending on $y$. Treat the oxide as a local capacitor. Away from the ideal solution these are approximations, and they are best when the potential varies slowly with $y$ over the widths involved. Continuity of displacement at the wall, without sheet charge, gives

$$\varepsilon_s\kappa a=\frac{\varepsilon_{ox}}{t}\left(\psi-\frac{\kappa a^2}{2}\right).$$

Multiply by $t/\varepsilon_{ox}$ and collect the terms in $\kappa$:

$$\psi=\kappa\lambda^2,\qquad \lambda^2=\frac{a^2}{2}+\frac{\varepsilon_s}{\varepsilon_{ox}}at .$$

On the axis, Poisson's equation reads $-\varepsilon_s\kappa+\varepsilon_v\psi''=-qN$. Insert $\kappa=\psi/\lambda^2$:

$$\psi''=\frac{\psi-\psi_*}{\ell^2},\qquad \ell^2=\frac{\varepsilon_v}{\varepsilon_s}\lambda^2,\qquad \psi_*=\frac{qN\lambda^2}{\varepsilon_s}=\frac{qNa^2}{2\varepsilon_s}+\frac{qNa\,t}{\varepsilon_{ox}} .$$

For the linear taper, $\psi_*=\phi_0+Fy$ has no second derivative, so $\psi=\psi_*$ is a solution: the ideal one. The departure $\delta=\psi-\psi_*$ obeys $\delta''=\delta/\ell^2$.

At the source contact $\delta(0)=-\phi_0$. Let the drain voltage match the design, $V=\phi_0+FL$ for a drift length $L$, so that $\delta(L)=0$. Then $\delta$ climbs from $-\phi_0$ to zero, $\delta'$ is positive, and it decreases with depth because $\delta''<0$. The gradient is thus raised near the source. Integrating it along the axis shows why it must be raised somewhere: the total is $V$, which exceeds $FL$ by $\phi_0$.

For a uniform oxide, $\psi_*$ and $\ell$ are constants. Choose its thickness equal to the tapered oxide's final thickness $t(L)$, which makes $\psi_*=V$. With $\psi(0)=0$ and $\psi(L)=V$, the solution and its gradient are

$$\psi=V\left[1-\frac{\sinh((L-y)/\ell)}{\sinh(L/\ell)}\right],\qquad \psi'=\frac{V}{\ell}\,\frac{\cosh((L-y)/\ell)}{\sinh(L/\ell)} .$$

In this approximation the gradient falls steadily from source to drain, by a factor $\cosh(L/\ell)$. A uniform oxide of this thickness therefore crowds the voltage towards the source end when the drift region is long compared with $\ell$. In the same approximation a thinner uniform oxide has $\psi_*<V$, so $\delta(L)>0$ and the gradient also rises towards the drain. In the two-dimensional device of part (f) this rise appears only for a clearly thinner oxide: it is present at 1.8 µm but not at 2.4 µm.

**(e) Size the oxide for $N=10^{17}\ \mathrm{cm^{-3}}$, $a=0.5$ µm, $L=6$ µm, $t_0=0.1$ µm and $F=1$ MV/cm. The relative permittivities are 9.7 (mesa, lateral), 10.0 (mesa, vertical) and 3.9 (oxide).**

The permittivities are roughly those of 4H-SiC and silicon dioxide, and the resulting voltage is near 650 V. Part (g) compares the doping and oxide thickness with those of real devices. The charge of half the mesa is

$$qNa=(1.602\times10^{-19}\ \mathrm{C})(10^{17}\ \mathrm{cm^{-3}})(0.5\times10^{-4}\ \mathrm{cm})=0.801\ \mathrm{\mu C/cm^2}.$$

The slope follows as

$$s=\frac{3.9\,(8.854\times10^{-14}\ \mathrm{F/cm})(10^6\ \mathrm{V/cm})}{0.801\times10^{-6}\ \mathrm{C/cm^2}}=0.431 .$$

The plate leans 23.3° from the vertical, which is not a gentle taper. The horizontal thickness is 0.10 µm at the top, 0.96 µm at $y=2$ µm, 1.82 µm at 4 µm and $0.1+0.431\times6=2.69$ µm at the drain end. The perpendicular thickness is 0.918 times these values.

The lateral oxide field is $qNa/\varepsilon_{ox}=2.32$ MV/cm, and the total is $\sqrt{2.32^2+1^2}=2.53$ MV/cm. The lateral field in the mesa reaches 0.93 MV/cm at the wall, almost as large as $F$.

The axis-to-wall drop is $qNa^2/(2\varepsilon_s)=23.3$ V. The top oxide adds $2.32\ \mathrm{MV/cm}\times0.1\ \mathrm{\mu m}=23.2$ V, so $\phi_0=46.5$ V. The matching drain voltage is

$$V=46.5\ \mathrm{V}+(1\ \mathrm{MV/cm})(6\ \mathrm{\mu m})=646.5\ \mathrm{V}.$$

Without plates, the vertical field in a fully depleted layer of this doping would change by $qNL/\varepsilon_v=10.9$ MV/cm over the 6 µm. The plates remove that change by taking up the donors' flux sideways. The price is area: if the plate has a half-width of 0.3 µm at its lower end, the mesa fills $0.5/(0.5+2.69+0.3)=14.3\%$ of the cell width. Averaged over the cell, the doping is then only $1.4\times10^{16}\ \mathrm{cm^{-3}}$. A plain 6 µm layer of that doping holds the same 646.5 V with a peak field of $1.08+\tfrac12(0.143\times10.9)\approx1.86$ MV/cm, about the source-end peak found for the tapered device in part (f). These numbers therefore illustrate the shaping of the field, but they bring no gain in conducting charge over a planar layer.

**(f) How constant is the gradient in a device with real ends?**

Poisson's equation was solved in two dimensions by the finite-volume method, with electrons allowed wherever the mesa potential would otherwise exceed the drain voltage. The solver receives the geometry, charges and contact voltages, but not the potential derived above.

A long mesa isolates the interior. For a length of 20 µm, a plate with the derived slope, and a linear potential ramp across the oxide at the lower boundary, the axis gradient 6 µm down is 1.004 MV/cm for a target of 1 MV/cm, and 0.501 MV/cm for a target of 0.5 MV/cm. With a wall charge of $-0.1\,qNa$ and the slope corrected as in part (c), it is 1.005 MV/cm. Raising the vertical relative permittivity from 10 to 15 gives 1.006 MV/cm, which agrees with its absence from the design formula.

For the 6 µm device, the top face is held at 0 V and a heavily doped drain at 646.5 V begins at $y=6$ µm. The plate continues straight down for 1.5 µm beside the drain and ends above 2.7 µm of bottom oxide. The comparison device has a uniform 2.69 µm oxide, with doping, drain voltage and end geometry held fixed. The axis gradients are:

| $y$ (µm) | Tapered (MV/cm) | Uniform (MV/cm) |
|---|---|---|
| 0.5 | 1.29 | 2.29 |
| 1 | 1.12 | 1.81 |
| 2 | 1.04 | 1.20 |
| 3 | 1.01 | 0.83 |
| 4 | 1.01 | 0.62 |
| 5 | 1.03 | 0.50 |
| 5.7 | 1.01 | 0.37 |

Over the middle 40% of the drift length, the tapered device departs from the target by at most about 4% of $F$. The difference between largest and smallest gradient there is about 3.5% of the mean for the taper and about 80% for the uniform oxide.

Both columns follow the trends of part (d): a raised gradient near the source with the taper, and a steady fall with the uniform oxide. The highest axis gradients, reached at the source contact, are about 1.8 and 3.0 MV/cm respectively (the mesh used here gives 1.77 and 2.95; refining it raises both by about 0.06, and moves the tabulated values by about 0.01 at most). The source end of the tapered device is still well above its design value. The drain end falls below it. On the flat drain contact the lateral curvature vanishes, so Poisson's equation makes the axis gradient drop at $qN/\varepsilon_v\approx1.8$ MV/cm per µm there. It reaches about 0.7 MV/cm at the contact for the taper and nearly zero for the uniform oxide. The equation of part (d) does not contain this drop, so its factor $\cosh(L/\ell)\approx12$ understates the end-to-end fall for the uniform oxide. The small rise at 5 µm is not contained in the approximate equation. It may come from the flat drain contact and the end of the taper, but this was not isolated.

**(g) What happens if the charge is wrong, and what else limits the design?**

Keep the plate and the drain voltage fixed and change the donor density to $N'$. The ideal gradient for this plate is now $F'=s\,qN'a/\varepsilon_{ox}$, proportional to $N'$. The offset $\phi_0$ is also proportional to $N'$, so the voltage that would match the plate is $VN'/N$. A 10% error in doping creates a mismatch of $0.1\times646.5\approx65$ V.

With too few donors, the applied voltage exceeds the matching value, so $\delta(L)>0$ in the equation of part (d). The departure grows towards the drain and raises the gradient there. With too many donors, the sign reverses. The two-dimensional solutions show this exchange:

| Case | at 2 µm (MV/cm) | at 5.7 µm (MV/cm) |
|---|---|---|
| Design | 1.04 | 1.01 |
| $N$ lower by 10% | 0.98 | 1.20 |
| $N$ higher by 10% | 1.09 | 0.82 |
| Added wall charge | 1.09 | 0.84 |

The last row adds a positive wall charge of $5\times10^{11}$ elementary charges per cm², which is $0.1\,qNa$, without correcting the slope. It acts much like 10% more doping. The axis remains depleted in all four cases.

Avalanche was estimated with the rate $\alpha=\alpha_0\exp(-1/u)$, where $u^2=(E_x/b_x)^2+(E_y/b_y)^2$. Rough room-temperature values for holes in 4H-SiC are used: $b_x=16$ MV/cm, $b_y=25$ MV/cm and the vertical prefactor $\alpha_0=3.5\times10^8\ \mathrm{cm^{-1}}$. The lateral prefactor is roughly ten times smaller, so using the vertical one throughout makes this an upper estimate where the lateral field matters. Holes are taken to ionize more readily than electrons, so an integral of $\alpha$ below 1 rules out avalanche on that path within this model. For the tapered device, the integral is 0.003 down the axis and 0.2 down the wall, leaving out the last 0.1 µm of wall above the drain. For the uniform oxide, the same two paths give 1.7 and 1.0, so this estimate no longer excludes avalanche.

The omitted stretch matters. The model drain has a sharp edge where it meets the wall, and the field there is unbounded. As the mesh is refined, the last 0.1 µm alone brings the tapered device's wall integral above 1. About 0.8 comes from between 100 and 10 nm from the edge. The rest comes from the last 10 nm, where a local ionization rate and an ideally sharp edge are both doubtful. Avalanche at the drain edge is therefore not excluded, and a real device would need a rounded or graded drain edge, which is not modelled here.

Tunnelling from the plate into the oxide was estimated with the Fowler–Nordheim formula

$$J=\frac{q^3E^2}{8\pi h\,(m/m_e)\,\Phi}\exp\left(-\frac{4\sqrt{2m}\,\Phi^{3/2}}{3q\hbar E}\right),$$

with barrier $\Phi=3.1$ eV and oxide mass $m=0.42\,m_e$. At the design field of 2.53 MV/cm, $J$ is about $10^{-35}\ \mathrm{A/cm^2}$; at twice that field it is about $10^{-13}\ \mathrm{A/cm^2}$. The plate's lower corner, like the drain edge, needs separate care. An ideally sharp corner has an unbounded field, so a real one must be rounded, and its peak field is not computed here.

The source contact has been modelled only as a surface at 0 V. Because the potential rises from it into the mesa, an ohmic contact would let electrons flow to the drain. A real device needs a blocking source end, such as a Schottky barrier or a p-type region. Its leakage at the raised field of about 1.8 MV/cm is not computed here.

Thermal smearing of a depletion edge is set by the Debye length, $\sqrt{\varepsilon_s k_BT/(q^2N)}=14$ nm at 450 K. This is small beside the 500 nm half-width.

Set beside a real 650 V class device, the assumed doping is high: a planar 4H-SiC drift layer for that voltage has, roughly, a few times $10^{16}\ \mathrm{cm^{-3}}$. An oxide that grows to 2.7 µm is also far thicker than a gate oxide, which is some tens of nanometres. The assumption most open to doubt is the charge-free wall, since SiC–oxide interfaces can hold fixed and trapped charge of roughly $10^{11}$ to $10^{12}$ charges per cm². In this model, the $5\times10^{11}$ case raises the gradient at 2 µm by about 5% and lowers it at 5.7 µm by about 17%, each relative to the design device. A known, uniform and stable charge can be absorbed into the slope; a charge that varies with bias or time, or in an arbitrary way with depth, is not in general cancelled by one fixed linear taper.
